# Profile, width and energy of a neutral 180-degree ferroelectric wall: test program

```python
"""Neutral 180-degree ferroelectric wall in Ginzburg-Landau theory.
Energy density: f = alpha/2 P^2 + beta/4 P^4 + g/2 (dP/dx)^2, alpha < 0.
Result under test: P = P0 tanh(x/delta), P0 = sqrt(|alpha|/beta),
delta = sqrt(2 g/|alpha|), energy per area sigma = 4 g P0^2/(3 delta).
P: polarization along z (C/m^2); x: distance along the wall normal (m).
The tests relax the discretized energy without using the tanh form."""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

NM = 1e-9
MV_CM = 1e8          # V/m in one MV/cm
UC_CM2 = 1e-2        # C/m^2 in one uC/cm^2
eps0 = const.epsilon_0


def local_energy(p, c):
    """Local energy density for coefficients c = (c2, c4, c6)."""
    return c[0] * p**2 / 2 + c[1] * p**4 / 4 + c[2] * p**6 / 6


def relax_wall(c, g, p_end, spacing, centre="site", half_length=15 * NM):
    """Stationary odd wall on a grid, found by Newton steps from a step
    profile. Returns x, P, local energy and gradient energy per area."""
    n = int(round(half_length / spacing))
    p = np.full(n, p_end)
    k = g / spacing**2
    converged = False
    for _ in range(100):
        left = 0.0 if centre == "site" else -p[0]
        padded = np.concatenate(([left], p, [p_end]))
        laplacian = padded[2:] - 2 * p + padded[:-2]
        residual = c[0] * p + c[1] * p**3 + c[2] * p**5 - k * laplacian
        bands = np.full((3, n), -k)
        bands[1] = c[0] + 3 * c[1] * p**2 + 5 * c[2] * p**4 + 2 * k
        if centre == "bond":
            bands[1, 0] += k
        step = solve_banded((1, 1), bands, residual)
        p = p - step
        if np.max(np.abs(step)) < 1e-10 * p_end:
            converged = True
            break
    assert converged
    offset = 1.0 if centre == "site" else 0.5
    x = (np.arange(n) + offset) * spacing
    middle = [0.0] if centre == "site" else []
    full_x = np.concatenate((-x[::-1], middle, x))
    full_p = np.concatenate((-p[::-1], middle, p))
    local = spacing * np.sum(local_energy(full_p, c) - local_energy(p_end, c))
    ends = np.concatenate(([-p_end], full_p, [p_end]))
    gradient = g / 2 * np.sum(np.diff(ends)**2) / spacing
    return full_x, full_p, local, gradient


def wall_formulas(alpha, beta, g):
    p0 = np.sqrt(-alpha / beta)
    delta = np.sqrt(2 * g / -alpha)
    return p0, delta, 4 * g * p0**2 / (3 * delta)


# Round inputs, regime of a lead zirconate titanate gate film (rough)
alpha, beta, g = -6.0e8, 2.4e9, 1.0e-10
lattice = 0.4 * NM
film, screening = 100 * NM, 0.02 * NM
young, poisson, q11, q12 = 100e9, 0.3, 0.09, -0.04
t_ref, t_hot, t_curie = 300.0, 358.0, 650.0
eps_oxide = 3.9

P0, delta, sigma = wall_formulas(alpha, beta, g)
quartic = (alpha, beta, 0.0)

# Symbolic test of the field equation
xs, a_, b_, g_ = sp.symbols("x a b g", positive=True)
trial = sp.sqrt(a_ / b_) * sp.tanh(xs * sp.sqrt(a_ / (2 * g_)))
ode = g_ * sp.diff(trial, xs, 2) + a_ * trial - b_ * trial**3
assert sp.simplify(sp.expand(ode)) == 0

# Relaxed walls against the formulas, two parameter sets
for al, be, gg in ((alpha, beta, g), (-1.5e8, 3.0e9, 3.0e-10)):
    p_f, d_f, s_f = wall_formulas(al, be, gg)
    energies = []
    for h in (0.02 * NM, 0.01 * NM):
        x_r, p_r, e_loc, e_grad = relax_wall((al, be, 0.0), gg, p_f, h)
        energies.append(e_loc + e_grad)
    extrapolated = (4 * energies[1] - energies[0]) / 3
    assert abs(extrapolated / s_f - 1) < 1e-5
    assert np.max(np.abs(p_r - p_f * np.tanh(x_r / d_f))) < 2e-4 * p_f
    assert abs(e_loc / e_grad - 1) < 1e-3
    if al == alpha:
        x_main, p_main = x_r, p_r
        sigma_grid, sigma_extra = energies[1], extrapolated

# Widths and tail measured on the relaxed profile
x_mid = (x_main[1:] + x_main[:-1]) / 2
slope = np.diff(p_main) / np.diff(x_main)
right = x_mid > 0
half_x = np.interp(slope.max() / 2, slope[right][::-1], x_mid[right][::-1])
fwhm = 2 * np.arccosh(np.sqrt(2)) * delta
assert abs(2 * half_x / fwhm - 1) < 2e-3
assert abs(slope.max() * delta / P0 - 1) < 1e-3
tail = (x_main > 2 * NM) & (x_main < 3 * NM)
decay = -1 / np.polyfit(x_main[tail], np.log(P0 - p_main[tail]), 1)[0]
assert abs(decay / (delta / 2) - 1) < 5e-3
share = np.interp(delta, x_main, p_main) / P0
assert abs(share - np.tanh(1)) < 1e-3


# Shooting: a smaller central slope turns back, a larger one overshoots
def field_equation(s, y):
    return [y[1], (alpha * y[0] + beta * y[0]**3) / g * NM**2]


def escape(s, y):
    return y[0] - 1.5 * P0


escape.terminal = True
shots = []
for factor in (0.99, 1.01):
    start = [0.0, factor * P0 / delta * NM]
    shots.append(solve_ivp(field_equation, (0, 10), start, events=escape,
                           rtol=1e-9, atol=1e-11, max_step=0.05))
assert shots[0].y[0].max() < P0 and shots[0].y[0].min() < 0
assert len(shots[1].t_events[0]) == 1

# Completed square on a non-monotone trial profile
x = np.linspace(-12, 12, 24001) * NM
dx = x[1] - x[0]
w = 0.8 * NM
u = x / w
p_t = P0 * (erf(u) + 0.5 * (u - 0.4) * np.exp(-u**2))
dp_t = P0 / w * np.exp(-u**2) * (2 / np.sqrt(np.pi)
                                + 0.5 * (1 - 2 * u * (u - 0.4)))
density = (local_energy(p_t, quartic) - local_energy(P0, quartic)
           + g / 2 * dp_t**2)
trial_energy = np.sum(density) * dx
square = (dp_t - (P0**2 - p_t**2) / (P0 * delta))**2
assert abs(trial_energy - sigma - g / 2 * np.sum(square) * dx) < 1e-7 * sigma
assert trial_energy > sigma

# Intrinsic coercive field of the uniform state
scan = minimize_scalar(lambda p: alpha * p + beta * p**3,
                       bounds=(0, P0), method="bounded")
coercive = 2 * abs(alpha) * P0 / (3 * np.sqrt(3))
assert abs(-scan.fun / coercive - 1) < 1e-6

# Electrostriction: yy and zz strains fixed by the domains, xx strain free
stiff = young / ((1 + poisson) * (1 - 2 * poisson)) * (
    (1 - 2 * poisson) * np.eye(3) + poisson * np.ones((3, 3)))
q_vec = np.array([q12, q12, q11])
K = young / (2 * (1 - poisson**2)) * (q11**2 + q12**2
                                    + 2 * poisson * q11 * q12)


def elastic(exx, p):
    strain = np.array([exx, q12 * P0**2, q11 * P0**2]) - q_vec * p**2
    return strain @ stiff @ strain / 2


for p in (0.0, 0.3 * P0, 0.7 * P0):
    lowest = minimize_scalar(lambda e: elastic(e, p)).fun
    assert abs(lowest / (K * (P0**2 - p**2)**2) - 1) < 1e-6
stiffened = (alpha - 4 * K * P0**2, beta + 4 * K, 0.0)
ratio = np.sqrt(1 + 4 * K / beta)
delta_el, sigma_el = delta / ratio, sigma * ratio
x_e, p_e, l_e, g_e = relax_wall(stiffened, g, P0, 0.01 * NM)
assert abs((l_e + g_e) / sigma_el - 1) < 1e-3
assert np.max(np.abs(p_e - P0 * np.tanh(x_e / delta_el))) < 1e-3 * P0

# Lattice discreteness, without and with electrostriction
chain = {}
for name, c in (("free", quartic), ("strain", stiffened)):
    for centre in ("site", "bond"):
        chain[name, centre] = sum(relax_wall(c, g, P0, lattice, centre)[2:])
    assert chain[name, "site"] > chain[name, "bond"]

# Sixth-order term at the tricritical limit, same P0 and susceptibility
c2 = alpha / 2
tricritical = (c2, 0.0, -c2 / P0**4)


def root_density(p):
    gap = local_energy(p, tricritical) - local_energy(P0, tricritical)
    return np.sqrt(2 * g * max(gap, 0.0))


curvature = tricritical[0] + 5 * tricritical[2] * P0**4
assert abs(curvature / (alpha + 3 * beta * P0**2) - 1) < 1e-12
sigma_tri = 2 * quad(root_density, 0, P0)[0]
delta_tri = g * P0 / root_density(0.0)
relaxed_tri = sum(relax_wall(tricritical, g, P0, 0.01 * NM)[2:])
assert abs(relaxed_tri / sigma_tri - 1) < 1e-3

# Hot chip: alpha proportional to T - Tc
cooling = (t_curie - t_hot) / (t_curie - t_ref)
P_hot, delta_hot, sigma_hot = wall_formulas(alpha * cooling, beta, g)
relaxed_hot = sum(relax_wall((alpha * cooling, beta, 0.0), g, P_hot,
                             0.01 * NM)[2:])
assert abs(relaxed_hot / (sigma * cooling**1.5) - 1) < 1e-3
assert abs(delta_hot / delta * np.sqrt(cooling) - 1) < 1e-12

# Incomplete screening by two metals, zero voltage between them
depol = 2 * screening / (eps0 * (film + 2 * screening))
P_film = brentq(lambda p: alpha * p + beta * p**3 + depol * p, 0.3 * P0, P0)
oxide_field = P0 / (eps0 * eps_oxide)
cell_energy = sigma * lattice**2 / const.e
thermal = const.k * t_ref / const.e
susceptibility = 1 / (eps0 * (alpha + 3 * beta * P0**2))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


MJ = 1e-3
show("alpha (input)", alpha, "m/F")
show("beta (input)", beta, "m^5/(C^2 F)")
show("g (input)", g, "m^3/F")
show("P0", P0 / UC_CM2, "uC/cm2")
show("relative susceptibility at P0", susceptibility, "")
show("well depth", alpha**2 / (4 * beta) / 1e6, "MJ/m3")
show("intrinsic coercive field", coercive / MV_CM, "MV/cm")
show("1/(eps0 |alpha|)", 1 / (eps0 * abs(alpha)), "")
show("delta", delta / NM, "nm")
show("tangent width 2 delta", 2 * delta / NM, "nm")
show("FWHM of dP/dx", fwhm / NM, "nm")
show("tail decay length delta/2", delta / 2 / NM, "nm")
show("P(delta)/P0, relaxed profile", share, "")
show("sigma, formula", sigma / MJ, "mJ/m2", 6)
show("sigma, grid 0.01 nm", sigma_grid / MJ, "mJ/m2", 6)
show("sigma, grid extrapolated", sigma_extra / MJ, "mJ/m2", 6)
show("sigma, converted", sigma / const.e * NM**2, "eV/nm2")
show("energy of non-monotone trial", trial_energy / MJ, "mJ/m2")
show("Young modulus (input)", young / 1e9, "GPa")
show("Poisson ratio (input)", poisson, "")
show("Q11 (input)", q11, "m4/C2")
show("Q12 (input)", q12, "m4/C2")
show("elastic K", K, "J m5/C4")
show("4K/beta", 4 * K / beta, "")
show("delta with electrostriction", delta_el / NM, "nm")
show("sigma with electrostriction", sigma_el / MJ, "mJ/m2")
show("lattice spacing (input)", lattice / NM, "nm")
show("2 delta / lattice spacing", 2 * delta / lattice, "")
show("chain sigma, between sites", chain["free", "bond"] / MJ, "mJ/m2", 6)
show("chain sigma, on site", chain["free", "site"] / MJ, "mJ/m2", 6)
show("strained chain, between sites", chain["strain", "bond"] / MJ,
     "mJ/m2", 6)
show("strained chain, on site", chain["strain", "site"] / MJ, "mJ/m2", 6)
show("tricritical delta (P0/slope)", delta_tri / NM, "nm")
show("tricritical sigma", sigma_tri / MJ, "mJ/m2")
show("reference temperature (input)", t_ref, "K")
show("hot-chip temperature (input)", t_hot, "K")
show("Curie temperature (input)", t_curie, "K")
show("hot P0", P_hot / UC_CM2, "uC/cm2")
show("hot delta", delta_hot / NM, "nm")
show("hot sigma", sigma_hot / MJ, "mJ/m2")
show("film thickness (input)", film / NM, "nm")
show("screening length per metal (input)", screening / NM, "nm")
show("depolarizing field", depol * P_film / MV_CM, "MV/cm")
show("P0 with that field", P_film / UC_CM2, "uC/cm2")
show("oxide relative permittivity (input)", eps_oxide, "")
show("oxide field if uncompensated", oxide_field / MV_CM, "MV/cm")
show("wall energy per lattice cell", cell_energy * 1e3, "meV")
show("kT at reference temperature", thermal * 1e3, "meV")
print("checks complete")
```

It prints:

```
alpha (input): -6e+08 m/F
beta (input): 2.4e+09 m^5/(C^2 F)
g (input): 1e-10 m^3/F
P0: 50 uC/cm2
relative susceptibility at P0: 94.12
well depth: 37.5 MJ/m3
intrinsic coercive field: 1.155 MV/cm
1/(eps0 |alpha|): 188.2
delta: 0.5774 nm
tangent width 2 delta: 1.155 nm
FWHM of dP/dx: 1.018 nm
tail decay length delta/2: 0.2887 nm
P(delta)/P0, relaxed profile: 0.7616
sigma, formula: 57.735 mJ/m2
sigma, grid 0.01 nm: 57.7344 mJ/m2
sigma, grid extrapolated: 57.735 mJ/m2
sigma, converted: 0.3604 eV/nm2
energy of non-monotone trial: 63.34 mJ/m2
Young modulus (input): 100 GPa
Poisson ratio (input): 0.3
Q11 (input): 0.09 m4/C2
Q12 (input): -0.04 m4/C2
elastic K: 4.143e+08 J m5/C4
4K/beta: 0.6905
delta with electrostriction: 0.4441 nm
sigma with electrostriction: 75.07 mJ/m2
lattice spacing (input): 0.4 nm
2 delta / lattice spacing: 2.887
chain sigma, between sites: 56.6931 mJ/m2
chain sigma, on site: 56.7836 mJ/m2
strained chain, between sites: 72.0791 mJ/m2
strained chain, on site: 73.318 mJ/m2
tricritical delta (P0/slope): 0.7071 nm
tricritical sigma: 49.39 mJ/m2
reference temperature (input): 300 K
hot-chip temperature (input): 358 K
Curie temperature (input): 650 K
hot P0: 45.67 uC/cm2
hot delta: 0.6321 nm
hot sigma: 44 mJ/m2
film thickness (input): 100 nm
screening length per metal (input): 0.02 nm
depolarizing field: 0.2171 MV/cm
P0 with that field: 48.08 uC/cm2
oxide relative permittivity (input): 3.9
oxide field if uncompensated: 144.8 MV/cm
wall energy per lattice cell: 57.66 meV
kT at reference temperature: 25.85 meV
checks complete
```
